# Mosaicity broadening of ferromagnetic resonance in a uniaxial thin film: a numerical check

```python
"""Mosaicity broadening of ferromagnetic resonance in a uniaxial thin film.

Result under test: grains whose in-plane easy axes are turned by small random
angles (standard deviation s) have resonance fields spread by |dB_r/da| * s,
with dB_r/da = Bk sin(2a) (3 B0 + 2 Be)/(2 B0 + Be) to first order in Bk.
The slope is zero on the easy and hard axes if the magnetization lies there.
Symbols: a = field angle from easy axis, Bk = anisotropy field, Be = effective
demagnetizing field, W = omega/gamma, B0 = resonance field for Bk = 0.
All fields are in tesla inside the program; angles are in radians.
Independent road: 3D equilibrium and eigenvalues of the linearized torque.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import voigt_profile

Be, Bk, g_factor, damping = 1.0, 0.010, 2.1, 0.007
frequency, spread = 10e9, np.radians(2.0)
thickness, region, stiffness = 5e-9, 1e-3, 1e-11
mu_B = const.physical_constants["Bohr magneton"][0]
gamma_2pi = g_factor * mu_B / const.h
W0 = frequency / gamma_2pi
B0 = (-Be + np.sqrt(Be**2 + 4 * W0**2)) / 2
z_axis = np.array([0.0, 0.0, 1.0])


def cross_matrix(v):
    return np.array([[0, -v[2], v[1]], [v[2], 0, -v[0]], [-v[1], v[0], 0]])


def in_plane(angle):
    return np.array([np.cos(angle), np.sin(angle), 0.0])


def equilibrium(B, angle, bk, axis=0.0, tilt=0.0, start=None):
    """Newton search for m parallel to the total field; returns m, b, K."""
    n = np.cos(tilt) * in_plane(axis) + np.sin(tilt) * z_axis
    K = bk * np.outer(n, n) - Be * np.outer(z_axis, z_axis)
    m = in_plane(angle if start is None else start)
    for _ in range(40):
        b = B * in_plane(angle) + K @ m
        e1 = np.array([-m[1], m[0], 0.0])
        e1 /= np.sqrt(e1 @ e1)
        E = np.array([e1, cross_matrix(m) @ e1])
        step = np.linalg.solve((m @ b) * np.eye(2) - E @ K @ E.T, E @ b)
        m = m + step @ E
        m /= np.sqrt(m @ m)
        if np.max(np.abs(step)) < 1e-14:
            break
    b = B * in_plane(angle) + K @ m
    assert np.max(np.abs(cross_matrix(m) @ b)) < 1e-12
    return m, b, K


def precession(B, angle, bk, **kw):
    """omega/gamma from the eigenvalues of the linearized torque equation."""
    m, b, K = equilibrium(B, angle, bk, **kw)
    return np.max(np.linalg.eigvals(cross_matrix(b) - cross_matrix(m) @ K).imag)


def resonance_field(angle, bk=Bk, W=W0, bracket=(0.07, 0.16), **kw):
    return brentq(lambda B: precession(B, angle, bk, **kw) - W, *bracket,
                  xtol=1e-15, rtol=1e-14)


def numeric_slope(angle, bk=Bk, step=1e-3, **kw):
    return (resonance_field(angle + step, bk, **kw)
            - resonance_field(angle - step, bk, **kw)) / (2 * step)


def slope_and_drag(B, angle, bk=Bk, start=None):
    """Closed-form slope dB_r/da and the factor dividing the damping width."""
    m = equilibrium(B, angle, bk, start=start)[0]
    f = np.arctan2(m[1], m[0])
    d = angle - f
    T = bk / 2 * np.sin(2 * f)
    P = B * np.cos(d) + bk * np.cos(2 * f)
    Q = B * np.cos(d) + Be + bk * np.cos(f)**2
    denominator = P * (P + Q) * np.cos(d) - (P + 3 * Q) * T * np.sin(d)
    slope = T * (P * (P + Q) + (P + 3 * Q) * B * np.cos(d)) / denominator
    return slope, denominator / (P * (P + Q))


def first_order_slope(angle, bk=Bk):
    return bk * np.sin(2 * angle) * (3 * B0 + 2 * Be) / (2 * B0 + Be)


def full_width(line, centre, half):
    """Full width at half maximum of a single-peaked line."""
    top = minimize_scalar(lambda B: -line(B), method="bounded",
                          bounds=(centre - 2 * half, centre + 2 * half),
                          options={"xatol": 1e-10})
    level = -top.fun / 2
    right = brentq(lambda B: line(B) - level, top.x, top.x + 6 * half, xtol=1e-14)
    left = brentq(lambda B: line(B) - level, top.x - 6 * half, top.x, xtol=1e-14)
    return right - left


def absorption(B, angle):
    """Loss for a small in-plane alternating field normal to the static field."""
    m, b, K = equilibrium(B, angle, Bk)
    drive = in_plane(angle + np.pi / 2)
    M = cross_matrix(m)
    A = 1j * W0 * np.eye(3) - cross_matrix(b) + M @ K - 1j * W0 * damping * M
    return -(drive @ np.linalg.solve(A, -M @ drive)).imag


print(f"Be = {Be*1e3:.0f} mT, Bk = {Bk*1e3:.1f} mT, g = {g_factor}")
print(f"damping = {damping}, frequency = {frequency/1e9:.1f} GHz")
print(f"axis spread s = {np.degrees(spread):.1f} deg = {spread:.5f} rad")
print(f"gamma/2pi = {gamma_2pi/1e9:.3f} GHz/T, W = {W0*1e3:.2f} mT")
print(f"B0 (no anisotropy) = {B0*1e3:.3f} mT")
print(f"factor (3B0+2Be)/(2B0+Be) = {(3*B0+2*Be)/(2*B0+Be):.4f}")

# Slope over the full range of field angles
print("angle deg | B_r mT | slope mT/rad exact, first order | s_B mT")
for degrees in (0, 15, 30, 45, 60, 75, 90):
    a = np.radians(degrees)
    Br = resonance_field(a)
    exact = slope_and_drag(Br, a)[0]
    assert abs(exact - numeric_slope(a)) < 2e-6
    print(f"{degrees:3d} | {Br*1e3:.3f} | {exact*1e3+0.0:.3f}, "
          f"{first_order_slope(a)*1e3:.3f} | {abs(exact)*spread*1e3:.4f}")
    if degrees in (0, 90):
        assert abs(numeric_slope(a)) < 1e-9

# Expansion in Bk: field error and slope error must both be of second order
a = np.radians(30)
slope_errors, field_errors = [], []
for bk in (0.002, 0.001):
    slope_errors.append(numeric_slope(a, bk) - first_order_slope(a, bk))
    expanded = B0 - bk / 2 * (B0 + (3*B0 + 2*Be) * np.cos(2*a)) / (2*B0 + Be)
    field_errors.append(resonance_field(a, bk) - expanded)
for errors in (slope_errors, field_errors):
    assert 3.5 < errors[0] / errors[1] < 4.5
print(f"slope error ratio on halving Bk = {slope_errors[0]/slope_errors[1]:.3f}")

# Intrinsic width from the driven response, with and without field dragging
width0 = 2 * damping * W0
half = width0 / 2
for degrees in (0, 45, 90):
    a = np.radians(degrees)
    Br = resonance_field(a)
    width = full_width(lambda B: absorption(B, a), Br, half)
    assert abs(width * slope_and_drag(Br, a)[1] / width0 - 1) < 0.003
    if degrees == 45:
        drag_width = width
print(f"intrinsic full width 2*damping*W = {width0*1e3:.4f} mT")
print(f"intrinsic full width at 45 deg with dragging = {drag_width*1e3:.4f} mT")

# Average over grains: exact resonance fields with Gaussian axis angles
nodes, weights = np.polynomial.hermite_e.hermegauss(21)
weights = weights / weights.sum()


def grain_fields(angle, s):
    return np.array([resonance_field(angle, axis=s * x) for x in nodes])


axis_spread = {}
for degrees, name in ((0, "easy"), (45, "45 deg"), (90, "hard")):
    a = np.radians(degrees)
    Br = resonance_field(a)
    fields, fields_half = grain_fields(a, spread), grain_fields(a, spread / 2)
    mean = weights @ fields
    sd = np.sqrt(weights @ (fields - mean)**2)
    sd_half = np.sqrt(weights @ (fields_half - weights @ fields_half)**2)
    line_width = full_width(
        lambda B: weights @ (half**2 / ((B - fields)**2 + half**2)), mean, half)
    extra = line_width - width0
    print(f"{name}: grain spread = {sd*1e3:.5f} mT, ratio on halving s = "
          f"{sd/sd_half:.3f}")
    print(f"{name}: mean shift = {(mean-Br)*1e3:.5f} mT, "
          f"line width gain = {extra*1e3:.5f} mT")
    if degrees == 45:
        linear = abs(slope_and_drag(Br, a)[0]) * spread
        voigt = full_width(lambda x: voigt_profile(x, linear, half), 0.0, half)
        assert abs(sd / linear - 1) < 0.01 and abs(sd / sd_half - 2) < 0.03
        assert abs(extra / (voigt - width0) - 1) < 0.02
        gauss_width = 2 * np.sqrt(2 * np.log(2)) * linear
        print(f"45 deg: first-order spread = {linear*1e3:.4f} mT, "
              f"its full width = {gauss_width*1e3:.4f} mT")
        print(f"45 deg: Voigt width = {voigt*1e3:.4f} mT, "
              f"plain sum of widths = {(width0+gauss_width)*1e3:.4f} mT")
    else:
        sign = 1 if degrees == 0 else -1
        P = Br + sign * Bk
        Q = Br + Be + (Bk if degrees == 0 else 0.0)
        curvature = sign * Bk * Br * (P*(P+Q) + (P+3*Q)*Br) / (P**2 * (P+Q))
        t = 2e-3
        numeric = (resonance_field(a+t) - 2*Br + resonance_field(a-t)) / t**2
        assert abs(numeric / curvature - 1) < 1e-3
        quadratic = abs(curvature) * spread**2 / np.sqrt(2)
        assert abs(sd / quadratic - 1) < 0.03 and abs(sd / sd_half - 4) < 0.12
        assert abs((mean - Br) / (curvature * spread**2 / 2) - 1) < 0.03
        assert abs(extra / (3 * quadratic**2 / half) - 1) < 0.06
        axis_spread[name] = quadratic
        print(f"{name}: curvature = {curvature*1e3:.3f} mT/rad^2, "
              f"second-order spread = {quadratic*1e3:.5f} mT")

# Canted low-frequency resonance on the hard axis: the slope does not vanish
low_frequency = 2e9
W_low = low_frequency / gamma_2pi
B_canted = np.sqrt(Bk**2 - Bk * W_low**2 / (Be + Bk))
canted = np.arcsin(B_canted / Bk)
options = dict(W=W_low, bracket=(0.85 * B_canted, 1.12 * B_canted), start=canted)
assert abs(resonance_field(np.pi / 2, **options) - B_canted) < 1e-10
canted_slope = slope_and_drag(B_canted, np.pi / 2, start=canted)[0]
assert abs(numeric_slope(np.pi / 2, **options) / canted_slope - 1) < 1e-3
assert abs(canted_slope) > 0.1 * Bk
limit = gamma_2pi * np.sqrt(Bk * (Be + Bk))
print(f"canted hard-axis resonance exists below {limit/1e9:.3f} GHz")
print(f"canted case at {low_frequency/1e9:.1f} GHz: B_r = {B_canted*1e3:.3f} mT, "
      f"M at {np.degrees(canted):.2f} deg, slope = {canted_slope*1e3:.2f} mT/rad")

# Neglected effects, sized for the same film
for degrees, name in ((0, "easy"), (45, "45 deg"), (90, "hard")):
    a, t = np.radians(degrees), 1e-5
    strength = (resonance_field(a, Bk + t) - resonance_field(a, Bk - t)) / (2*t)
    Br = resonance_field(a)
    if degrees == 0:
        assert abs(strength + 1) < 1e-6
    if degrees == 90:
        assert abs(strength - (Br + Be) / (2*Br + Be - Bk)) < 1e-6
    up, down = (resonance_field(a, tilt=s) for s in (spread, -spread))
    assert abs(up - down) < 1e-11
    print(f"{name}: dB_r/dBk = {strength:.4f}, 5% strength spread gives "
          f"{abs(strength)*0.05*Bk*1e3:.4f} mT")
    print(f"{name}: shift for 2 deg out-of-plane tilt = {(up-Br)*1e3:.5f} mT")
a = np.radians(89)
off_axis = abs(slope_and_drag(resonance_field(a), a)[0]) * spread
print(f"field 1 deg off hard axis: first-order spread = {off_axis*1e3:.4f} mT")
k = np.pi / region
demag = k / thickness * quad(lambda u: (thickness - u) * np.exp(-k * u),
                             0, thickness, epsabs=0)[0]
assert abs(demag / (k * thickness / 2) - 1) < 1e-4
exchange = 2 * stiffness * k**2 / (Be / const.mu_0)
print(f"thickness = {thickness*1e9:.0f} nm, region width = {region*1e3:.1f} mm")
print(f"dipolar coupling scale = {Be*demag*1e3:.5f} mT")
print(f"exchange coupling scale (10 pJ/m) = {exchange*1e3:.2e} mT")
for name, value in (("45 deg", linear), ("easy", axis_spread["easy"])):
    size = np.pi * thickness * Be / (2 * value)
    print(f"region width where dipolar scale = {name} spread: {size*1e6:.1f} um")
print("verified")
```

Output:

```
Be = 1000 mT, Bk = 10.0 mT, g = 2.1
damping = 0.007, frequency = 10.0 GHz
axis spread s = 2.0 deg = 0.03491 rad
gamma/2pi = 29.392 GHz/T, W = 340.23 mT
B0 (no anisotropy) = 104.777 mT
factor (3B0+2Be)/(2B0+Be) = 1.9134
angle deg | B_r mT | slope mT/rad exact, first order | s_B mT
  0 | 94.777 | 0.000, 0.000 | 0.0000
 15 | 95.867 | 8.230, 9.567 | 0.2873
 30 | 98.975 | 15.172, 16.570 | 0.5296
 45 | 103.546 | 19.067, 19.134 | 0.6656
 60 | 108.518 | 17.949, 16.570 | 0.6265
 75 | 112.427 | 11.001, 9.567 | 0.3840
 90 | 113.917 | 0.000, 0.000 | 0.0000
slope error ratio on halving Bk = 4.007
intrinsic full width 2*damping*W = 4.7632 mT
intrinsic full width at 45 deg with dragging = 4.7998 mT
easy: grain spread = 0.02769 mT, ratio on halving s = 3.996
easy: mean shift = 0.01959 mT, line width gain = 0.00096 mT
easy: curvature = 32.175 mT/rad^2, second-order spread = 0.02772 mT
45 deg: grain spread = 0.66402 mT, ratio on halving s = 1.996
45 deg: mean shift = 0.00389 mT, line width gain = 0.49740 mT
45 deg: first-order spread = 0.6656 mT, its full width = 1.5673 mT
45 deg: Voigt width = 5.2623 mT, plain sum of widths = 6.3305 mT
hard: grain spread = 0.03860 mT, ratio on halving s = 3.989
hard: mean shift = -0.02734 mT, line width gain = 0.00187 mT
hard: curvature = -44.963 mT/rad^2, second-order spread = 0.03874 mT
canted hard-axis resonance exists below 2.954 GHz
canted case at 2.0 GHz: B_r = 7.359 mT, M at 47.38 deg, slope = -15.42 mT/rad
easy: dB_r/dBk = -1.0000, 5% strength spread gives 0.5000 mT
easy: shift for 2 deg out-of-plane tilt = 0.01311 mT
45 deg: dB_r/dBk = -0.2036, 5% strength spread gives 0.1018 mT
45 deg: shift for 2 deg out-of-plane tilt = 0.00350 mT
hard: dB_r/dBk = 0.9147, 5% strength spread gives 0.4573 mT
hard: shift for 2 deg out-of-plane tilt = -0.01000 mT
field 1 deg off hard axis: first-order spread = 0.0274 mT
thickness = 5 nm, region width = 1.0 mm
dipolar coupling scale = 0.00785 mT
exchange coupling scale (10 pJ/m) = 2.48e-07 mT
region width where dipolar scale = 45 deg spread: 11.8 um
region width where dipolar scale = easy spread: 283.3 um
verified
```
